# Orbital g Factor of Positive Interstitial Iron in Silicon: a numerical check

```python
"""
Result under test: for S=3/2 coupled to effective L=1, the J=1/2 level has
    g = (5/3) g_s - (2/3) g_L,   hence   g_L = (5 g_s - 3 g)/2.
g_s: spin g factor; g_L: effective orbital g factor; H = a L.S, a > 0.
The moment is M = g_s S + g_L L, with Zeeman energy mu_B B.M.
zeta: one-electron spin-orbit energy; alpha: projection of the true
orbital moment on effective L=1 in the lowest S=3/2 triplet of a d7 ion.
Energies are in eV internally unless scaled by a. The 40-state quartet
model estimates the effect of excited quartet terms left out of the 12-state
model. It omits the spin doublets of d7, which can reverse the order of close
levels: when only the ground triplet's orbital moment is reduced, including
them can put a fourfold level below the refitted J=1/2 doublet.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq


def angular(j):
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2, (plus - plus.T) / (2j), np.diag(m)] \
        if False else [(plus + plus.T) / 2,
                       (plus - plus.T) / complex(0, 2), np.diag(m)]


g_spin = abs(constants.value("electron g factor"))
mu_b = constants.value("Bohr magneton in eV/T")
k_b = constants.value("Boltzmann constant in eV/K")
g_measured = 3.524
frequency = 9.5e9
temperature = 10.0
zeta = 0.045
cubic_split = 1.0
racah_b = 0.08
strain = 1.0e-4

# Twelve-state model, with energies scaled by a
L = [np.kron(x, np.eye(4)) for x in angular(1)]
S = [np.kron(np.eye(3), x) for x in angular(1.5)]
J = [l + s for l, s in zip(L, S)]
LS = sum(l @ s for l, s in zip(L, S))
J2 = sum(x @ x for x in J)


def zeeman_g(hamiltonian, g_orb, direction, field=1e-4):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    moment = sum(n[i] * (g_spin * S[i] + g_orb * L[i]) for i in range(3))
    e = np.linalg.eigvalsh(hamiltonian + field * moment)
    return (e[1] - e[0]) / field


g_orbital = (5 * g_spin - 3 * g_measured) / 2
g_root = brentq(lambda x: zeeman_g(LS, x, [0, 0, 1]) - g_measured, -1, 1)
assert abs(g_root - g_orbital) < 1e-6
for axis in ([1, 0, 0], [1, 1, 1], [1, -2, 0.7]):
    assert abs(zeeman_g(LS, g_orbital, axis) - g_measured) < 1e-6

levels = np.linalg.eigvalsh(LS)
assert np.allclose(levels, [-2.5] * 2 + [-1] * 4 + [1.5] * 6)
ground = np.linalg.eigh(J2 - 0.1 * J[2])[1][:, 0]
lz_mean = np.vdot(ground, L[2] @ ground).real
sz_mean = np.vdot(ground, S[2] @ ground).real
weights = np.sum(np.abs(ground.reshape(3, 4))**2, axis=1)
assert np.allclose([lz_mean, sz_mean], [-1 / 3, 5 / 6])
assert np.allclose(weights, [1 / 6, 1 / 3, 1 / 2])

# A cubic term breaks J conservation but must leave the ground g unchanged
cubic = sum(l @ l @ s @ s for l, s in zip(L, S))
assert np.linalg.norm(cubic @ J2 - J2 @ cubic) > 0.1
for axis in ([0, 0, 1], [1, 1, 0], [1, 2, 3]):
    assert abs(zeeman_g(LS + 0.3 * cubic, g_orbital, axis)
               - g_measured) < 1e-6

# Strain response, tested where first-order theory should hold
a = -zeta * g_orbital / 3
gap = 1.5 * a
tetragonal = L[2] @ L[2] - 2 * np.eye(12) / 3
small = 1e-3
shift_z = zeeman_g(LS + small * tetragonal, g_orbital, [0, 0, 1]) - g_measured
shift_x = zeeman_g(LS + small * tetragonal, g_orbital, [1, 0, 0]) - g_measured
predicted_z = -4 / 9 * small / 1.5 * (g_spin - g_orbital)
assert abs(shift_z / predicted_z - 1) < 0.01
assert abs(shift_x / (-predicted_z / 2) - 1) < 0.01
strained = LS + strain / a * tetragonal
g_parallel = zeeman_g(strained, g_orbital, [0, 0, 1])
g_perpendicular = zeeman_g(strained, g_orbital, [1, 0, 0])
g_average = (g_parallel + 2 * g_perpendicular) / 3

# Resonance field and the field-induced mixing with higher J
photon = constants.h * frequency / constants.e
field = photon / (g_measured * mu_b)
scaled_field = mu_b * field / a
field_error = zeeman_g(LS, g_orbital, [0, 0, 1], scaled_field) / g_measured - 1
double_error = zeeman_g(LS, g_orbital, [0, 0, 1],
                        2 * scaled_field) / g_measured - 1
assert abs(double_error / field_error - 4) < 0.04
boltzmann = np.exp(-a * (levels - levels[0]) / (k_b * temperature))
excited_fraction = boltzmann[2:].sum() / boltzmann.sum()

# Two minority-spin d electrons: all quartet orbital states of d7
d = angular(2)
e_states = np.zeros((5, 2))
e_states[2, 0] = 1
e_states[[0, 4], 1] = 1 / np.sqrt(2)
e_projector = e_states @ e_states.T
pairs = np.zeros((25, 10))
column = 0
for i in range(5):
    for j in range(i + 1, 5):
        pairs[5 * i + j, column] = 1 / np.sqrt(2)
        pairs[5 * j + i, column] = -1 / np.sqrt(2)
        column += 1


def pair_operator(one):
    total = np.kron(one, np.eye(5)) + np.kron(np.eye(5), one)
    return pairs.T @ total @ pairs


pair_L = [pair_operator(x) for x in d]
pair_e = pair_operator(e_projector)
pair_L2 = sum(x @ x for x in pair_L)
spin = angular(1.5)
pair_LS = sum(np.kron(x, s) for x, s in zip(pair_L, spin))

# Check that reduction against explicit seven-electron determinants
determinants = [n for n in range(1024) if n.bit_count() == 7]
position = {n: i for i, n in enumerate(determinants)}


def many_body(one):
    out = np.zeros((120, 120), complex)
    for col, state in enumerate(determinants):
        for q in range(10):
            if not state >> q & 1:
                continue
            removed = state ^ (1 << q)
            sign_q = (-1)**((state & ((1 << q) - 1)).bit_count())
            for p in range(10):
                if removed >> p & 1 or abs(one[p, q]) < 1e-14:
                    continue
                sign_p = (-1)**((removed & ((1 << p) - 1)).bit_count())
                row = position[removed | (1 << p)]
                out[row, col] += sign_q * sign_p * one[p, q]
    return out


half = angular(0.5)
many_spin = [many_body(np.kron(np.eye(5), x)) for x in half]
spin_squared = sum(x @ x for x in many_spin)
spin_values, spin_vectors = np.linalg.eigh(spin_squared)
quartets = spin_vectors[:, np.abs(spin_values - 3.75) < 1e-8]
assert quartets.shape[1] == 40
one_body = (0.3 * sum(np.kron(x, s) for x, s in zip(d, half))
            + 0.7 * np.kron(e_projector, np.eye(2))
            + 0.2 * np.kron(d[2], np.eye(2))
            + 0.13 * np.kron(np.eye(5), half[2]))
explicit = quartets.conj().T @ many_body(one_body) @ quartets
reduced = (-0.1 * pair_LS + 0.7 * np.kron(pair_e, np.eye(4))
           + 1.4 * np.eye(40) + 0.2 * np.kron(pair_L[2], np.eye(4))
           + 0.13 * np.kron(np.eye(10), spin[2]))
assert np.allclose(np.linalg.eigvalsh(explicit),
                   np.linalg.eigvalsh(reduced), atol=1e-10)


def orbital_triplet(split):
    h = split * pair_e + 1.5 * racah_b * (12 * np.eye(10) - pair_L2)
    energy, vectors = np.linalg.eigh(h)
    assert energy[2] - energy[0] < 1e-3 * (energy[3] - energy[2])
    triplet = vectors[:, :3]
    projected = [triplet.conj().T @ x @ triplet for x in pair_L]
    commutator = projected[0] @ projected[1] - projected[1] @ projected[0]
    alpha = (np.trace(-1j * commutator @ projected[2])
             / np.trace(projected[2] @ projected[2])).real
    assert np.allclose(commutator, 1j * alpha * projected[2], atol=1e-8)
    return h, triplet, projected, alpha


alpha_weak = orbital_triplet(1e-4)[3]
alpha_strong = orbital_triplet(1e4)[3]
assert abs(alpha_weak + 1.5) < 1e-3
assert abs(alpha_strong + 1) < 1e-3
orbital_h, triplet, projected, alpha = orbital_triplet(cubic_split)
effective_J = [np.kron(x / alpha, np.eye(4)) + np.kron(np.eye(3), s)
               for x, s in zip(projected, spin)]
effective_J2 = sum(x @ x for x in effective_J)
reference = np.linalg.eigh(effective_J2 - 0.1 * effective_J[2])[1][:, 0]
reference = np.kron(triplet, np.eye(4)) @ reference
triplet_projector = triplet @ triplet.conj().T


def quartet_g(factor, uniform, coupling=zeta):
    if uniform:
        orbital = [factor * x for x in pair_L]
    else:
        orbital = [x + (factor - 1) * triplet_projector @ x
                   @ triplet_projector for x in pair_L]
    h = np.kron(orbital_h, np.eye(4)) - coupling / 3 * sum(
        np.kron(x, s) for x, s in zip(orbital, spin))
    energy, vectors = np.linalg.eigh(h)
    chosen = np.argmax(np.abs(vectors.conj().T @ reference)**2)
    same = np.abs(energy - energy[chosen]) < 1e-11
    basis = vectors[:, same]
    state = basis @ (basis.conj().T @ reference)
    state /= np.linalg.norm(state)
    moment = (g_spin * np.kron(np.eye(10), spin[2])
              + np.kron(orbital[2], np.eye(4)))
    g_value = 2 * np.vdot(state, moment @ state).real
    above = energy[energy > energy[chosen] + 1e-11]
    return g_value, energy[chosen] - energy[0], above[0] - energy[chosen]


factor_simple = g_orbital / alpha
for uniform in (True, False):
    limit_g = quartet_g(factor_simple, uniform, 1e-6)[0]
    assert abs(limit_g - g_measured) < 1e-4
uniform_shift = quartet_g(factor_simple, True)[0] - g_measured
selective_shift = quartet_g(factor_simple, False)[0] - g_measured
uniform_factor = brentq(
    lambda x: quartet_g(x, True)[0] - g_measured, 0.01, 1)
selective_factor = brentq(
    lambda x: quartet_g(x, False)[0] - g_measured, -0.5, 1)
selective_fit = quartet_g(selective_factor, False)


def show(label, value, unit="", digits=6):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Input measured g", g_measured)
show("Free-electron spin g", g_spin, digits=8)
show("J=1/2 mean L_z at m=1/2", lz_mean)
show("J=1/2 mean S_z at m=1/2", sz_mean)
show("Weight at M_L=+1", weights[0])
show("Weight at M_L=0", weights[1])
show("Weight at M_L=-1", weights[2])
show("g if orbital factor is zero", 5 * g_spin / 3)
show("Inferred orbital g", g_orbital)
show("Orbital g from numerical root", g_root)
show("Orbital g if spin g is exactly 2", (10 - 3 * g_measured) / 2)
show("Orbital g if measured g is negative", (5 * g_spin + 3 * g_measured) / 2)
show("Orbital-g change for g change +0.0005", -1.5 * 0.0005)
show("Orbital-g change for spin-g change +0.01", 2.5 * 0.01)
show("Weak-field d-shell alpha", alpha_weak, digits=5)
show("Strong-field d-shell alpha", alpha_strong, digits=5)
show("Reduction relative to weak-field limit", g_orbital / alpha_weak, digits=4)
show("Reduction relative to strong-field limit", g_orbital / alpha_strong, digits=4)
show("Microwave frequency", frequency / 1e9, "GHz")
show("Resonance field", field * 1e3, "mT")
show("Model one-electron spin-orbit energy", zeta * 1e3, "meV")
show("Effective coupling a", a * 1e3, "meV", 4)
show("J=1/2 to J=3/2 gap", gap * 1e3, "meV", 4)
show("J=1/2 to J=5/2 gap", 4 * a * 1e3, "meV", 4)
show("Temperature", temperature, "K")
show("Fraction in excited J levels", excited_fraction, digits=3)
show("Relative resonance-energy shift from field mixing", field_error, digits=3)
show("Strain splitting", strain * 1e3, "meV")
show("Strained g parallel", g_parallel)
show("Strained g perpendicular", g_perpendicular)
show("Strained average g minus input g", g_average - g_measured, digits=3)
show("Cubic splitting in quartet model", cubic_split * 1e3, "meV")
show("Racah B in quartet model", racah_b * 1e3, "meV")
show("Alpha for these model energies", alpha)
show("g shift, uniform orbital reduction", uniform_shift, digits=4)
show("Refitted orbital g, uniform reduction", alpha * uniform_factor, digits=4)
show("g shift, reduction in ground triplet only", selective_shift, digits=4)
show("Refitted orbital g, ground-triplet reduction", alpha * selective_factor, digits=4)
show("Refitted doublet above lowest level in quartet model", selective_fit[1] * 1e3, "meV", 4)
show("Next level above refitted doublet in quartet model", selective_fit[2] * 1e3, "meV", 4)
print("no test failed")
```

Output:

```
Input measured g: 3.524
Free-electron spin g: 2.0023193
J=1/2 mean L_z at m=1/2: -0.333333
J=1/2 mean S_z at m=1/2: 0.833333
Weight at M_L=+1: 0.166667
Weight at M_L=0: 0.333333
Weight at M_L=-1: 0.5
g if orbital factor is zero: 3.3372
Inferred orbital g: -0.280202
Orbital g from numerical root: -0.280202
Orbital g if spin g is exactly 2: -0.286
Orbital g if measured g is negative: 10.2918
Orbital-g change for g change +0.0005: -0.00075
Orbital-g change for spin-g change +0.01: 0.025
Weak-field d-shell alpha: -1.5
Strong-field d-shell alpha: -1.0001
Reduction relative to weak-field limit: 0.1868
Reduction relative to strong-field limit: 0.2802
Microwave frequency: 9.5 GHz
Resonance field: 192.609 mT
Model one-electron spin-orbit energy: 45 meV
Effective coupling a: 4.203 meV
J=1/2 to J=3/2 gap: 6.305 meV
J=1/2 to J=5/2 gap: 16.81 meV
Temperature: 10 K
Fraction in excited J levels: 0.00133
Relative resonance-energy shift from field mixing: -5.47e-06
Strain splitting: 0.1 meV
Strained g parallel: 3.50793
Strained g perpendicular: 3.53202
Strained average g minus input g: -1.15e-05
Cubic splitting in quartet model: 1000 meV
Racah B in quartet model: 80 meV
Alpha for these model energies: -1.39226
g shift, uniform orbital reduction: 0.004976
Refitted orbital g, uniform reduction: -0.2731
g shift, reduction in ground triplet only: 0.1238
Refitted orbital g, ground-triplet reduction: -0.09287
Refitted doublet above lowest level in quartet model: 1.11e-13 meV
Next level above refitted doublet in quartet model: 0.1726 meV
no test failed
```
